# Long-Channel Transistor Current as a Difference of One Function: test program

```python
"""
Result under test: for a long uniform channel with constant mobility mu,
    I = (mu W/L) [F(V_S) - F(V_D)],   F(V) = integral of Q from V to infinity.
V: electron quasi-Fermi voltage; Q: magnitude of mobile charge per area;
W, L: channel width and length; V_S, V_D: V at the source and drain ends.
Example: thin In2O3 film with one parabolic subband, gate capacitance C.
Internally q = Q/C is in volts, F/C is in volts squared, and drive = V_G-V_T-V.
V_T is the gate voltage that aligns the empty subband with V = 0.
Material parameters are rough typical values; trial values are labelled so.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit, spence, lambertw

e, hbar, eps0 = const.e, const.hbar, const.epsilon_0
temperature = 300.0
mass_ratio = 0.20
film, oxide = 3e-9, 10e-9
kappa_film, kappa_oxide = 9.0, 8.0
mobility = 30e-4
length, width = 10e-6, 10e-6
overdrive, v_source, v_drain = 2.0, 0.0, 1.0
v_sat = 1e5

thermal = const.k * temperature / e
mass = mass_ratio * const.m_e
states = mass * const.k * temperature / (np.pi * hbar**2)
depth_factor = 1 / 3 + 5 / (8 * np.pi**2)
cap_oxide = kappa_oxide * eps0 / oxide
cap = 1 / (1 / cap_oxide + depth_factor * film / (kappa_film * eps0))
unit_charge = e * states / cap
scale = mobility * width * cap / length


def charge_voltage(drive, step=unit_charge, traps=0.0, kt=thermal):
    """Solve film statistics and gate electrostatics for q = Q/C."""
    drive = np.asarray(drive, dtype=float)
    linear = kt * (1 + traps)
    eta = drive / linear
    for _ in range(14):
        miss = step * np.logaddexp(0, eta) + linear * eta - drive
        eta = eta - miss / (step * expit(eta) + linear)
    return step * np.logaddexp(0, eta)


def current_function(drive):
    """Closed form of F/C."""
    q = float(charge_voltage(drive))
    u = q / unit_charge
    if u < 1e-3:
        bracket = u + u**2 / 4 + u**3 / 36
    else:
        empty = -np.expm1(-u)
        bracket = u**2 / 2 + np.pi**2 / 6 + u * np.log(empty) - spence(empty)
    return q**2 / 2 + thermal * unit_charge * bracket


def difference(v1, v2):
    return current_function(overdrive - v1) - current_function(overdrive - v2)


def einstein_ratio(q):
    """Diffusion constant over mobility, in volts."""
    u = q / unit_charge
    return thermal * u / (-np.expm1(-u))


def relax(conductance, left, right, cells=800):
    """Solve d/ds [conductance * dy/ds] = 0 on 0 < s < 1."""
    faces = (np.arange(cells) + 0.5) / cells
    y = np.linspace(left, right, cells + 1)
    for _ in range(500):
        middle, slope = (y[1:] + y[:-1]) / 2, np.diff(y) * cells
        resistance = 1 / conductance(faces, middle, slope)
        part = np.concatenate(([0.0], np.cumsum(resistance)))
        new = left + (right - left) * part / part[-1]
        change = np.max(np.abs(new - y))
        y = (y + new) / 2
        if change < 1e-12:
            break
    middle, slope = (y[1:] + y[:-1]) / 2, np.diff(y) * cells
    flux = conductance(faces, middle, slope) * slope
    assert np.ptp(flux) < 1e-6 * abs(np.mean(flux))
    return y, np.mean(flux)


def close(a, b, tolerance):
    return abs(a - b) <= tolerance * abs(b)


def local_charge(s, v, slope):
    return charge_voltage(overdrive - v)


# Closed form against direct integration of the charge.
for v in (0.0, 0.5, 1.0, 1.9, 2.2):
    top = overdrive + 40 * thermal
    cuts = sorted({v, max(v, 1.8), max(v, 2.0), max(v, 2.1), top})
    direct = sum(quad(lambda x: float(charge_voltage(overdrive - x)), a, b,
                      epsabs=1e-14, epsrel=1e-10)[0]
                 for a, b in zip(cuts[:-1], cuts[1:]))
    assert close(current_function(overdrive - v), direct, 1e-7)

# Einstein ratio against the kinetic average for constant scattering time.
for eta in (-3.0, 0.0, 4.0):
    def window(x):
        return expit(x - eta) * expit(eta - x)
    kinetic = (quad(lambda x: x * window(x), 0, 60, limit=200)[0]
               / quad(window, 0, 60, limit=200)[0])
    ratio = einstein_ratio(unit_charge * np.logaddexp(0, eta)) / thermal
    assert close(ratio, kinetic, 1e-7)

# Transport solved in quasi-Fermi form and in drift-diffusion form.
profile, solved = relax(local_charge, v_source, v_drain)
main = difference(v_source, v_drain)
assert close(solved, main, 1e-5)
position = np.linspace(0, 1, len(profile))
predicted = np.array([difference(v_source, v) for v in profile]) / main
assert np.max(np.abs(predicted - position)) < 1e-5
q_source = float(charge_voltage(overdrive - v_source))
q_drain = float(charge_voltage(overdrive - v_drain))
for v_end in (1.0, 3.0):
    q_end = float(charge_voltage(overdrive - v_end))
    _, flux = relax(lambda s, q, g: q + einstein_ratio(q), q_source, q_end)
    assert close(-flux, difference(v_source, v_end), 1e-5)

# Output conductance from solved currents.
upper = relax(local_charge, v_source, v_drain + 0.01)[1]
lower = relax(local_charge, v_source, v_drain - 0.01)[1]
assert close((upper - lower) / 0.02, q_drain, 1e-4)

# Weak and strong charge limits.
q_weak = float(charge_voltage(-0.2))
assert close(current_function(-0.2), q_weak**2 / 2 + thermal * q_weak, 1e-3)
square_law = (overdrive * v_drain - v_drain**2 / 2) / (1 + thermal / unit_charge)
assert close(square_law, main, 0.01)


def additivity_defect(conductance):
    first = relax(conductance, 0.0, 0.5)[1]
    second = relax(conductance, 0.5, 1.0)[1]
    whole = relax(conductance, 0.0, 1.0)[1]
    return (first + second) / whole - 1, whole


exponent = 0.3


def density_mobility(s, v, g):
    q = local_charge(s, v, g)
    return q * (q / q_source)**exponent


def graded_mobility(s, v, g):
    return (1 + 0.5 * s) * local_charge(s, v, g)


threshold_rise = 0.5


def graded_threshold(s, v, g):
    return charge_voltage(overdrive - threshold_rise * s - v)


short_length = 0.2e-6
beta = mobility / (short_length * v_sat)


def saturating(s, v, g):
    return local_charge(s, v, g) / (1 + beta * np.abs(g))


defect_const, _ = additivity_defect(local_charge)
defect_density, current_density = additivity_defect(density_mobility)
defect_graded, current_graded = additivity_defect(graded_mobility)
defect_threshold, _ = additivity_defect(graded_threshold)
defect_saturating, current_saturating = additivity_defect(saturating)
assert max(abs(defect_const), abs(defect_density), abs(defect_graded)) < 1e-5
mean_inverse = quad(lambda s: 1 / (1 + 0.5 * s), 0, 1)[0]
assert close(current_graded, main / mean_inverse, 1e-5)
assert close(current_saturating, main / (1 + beta * v_drain), 1e-5)
assert abs(defect_threshold) > 3e-3 and abs(defect_saturating) > 0.03


def film_levels(sheet):
    """Schroedinger-Poisson levels (eV) of a hard-wall film."""
    z = np.linspace(0, film, 201)
    h = z[1]
    kinetic = hbar**2 / (2 * mass * h**2) / e
    energy = np.zeros_like(z)
    for _ in range(80):
        levels, waves = eigh_tridiagonal(
            2 * kinetic + energy[1:-1], -kinetic * np.ones(len(z) - 3),
            select='i', select_range=(0, 3))

        def filling(fermi):
            return states * np.logaddexp(0, (fermi - levels) / thermal)
        fermi = brentq(lambda f: np.sum(filling(f)) / sheet - 1,
                       levels[0] - 1.5, levels[0] + 2, xtol=1e-13)
        density = np.zeros_like(z)
        density[1:-1] = (waves**2 / h) @ filling(fermi)
        below = cumulative_trapezoid(density, z, initial=0)
        new = e / (kappa_film * eps0) * cumulative_trapezoid(
            below[-1] - below, z, initial=0)
        change = np.max(np.abs(new - energy))
        energy = (energy + new) / 2
        if change < 1e-11:
            break
    assert change < 1e-8
    return levels, fermi, filling(fermi)


# Film charge depth: small-charge shift of the lowest level.
empty_level = film_levels(1e6)[0][0]
small_sheet = 1e14
shift = film_levels(small_sheet)[0][0] - empty_level
found_factor = shift * kappa_film * eps0 / (e * small_sheet * film)
assert close(found_factor, depth_factor, 3e-3)

# Current with film polarization and four subbands included.
sheets = np.linspace(0.8 * q_drain, 1.15 * q_source, 14) * cap / e
film_v = []
for sheet in sheets:
    levels, fermi, filled = film_levels(sheet)
    film_v.append(overdrive - e * sheet / cap_oxide - (fermi - empty_level))
film_v = np.array(film_v)
assert film_v[0] > v_drain and film_v[-1] < v_source
film_charge = CubicSpline(film_v[::-1], e * sheets[::-1] / cap)
film_current = float(film_charge.integrate(v_source, v_drain))
levels, fermi, filled = film_levels(q_source * cap / e)
second_share = filled[1] / np.sum(filled)
spacing = levels[1] - levels[0]

# Sizes of other neglected effects.
nodes, weights = np.polynomial.legendre.leggauss(40)
v_nodes = v_source + (v_drain - v_source) * (nodes + 1) / 2


def altered(**changes):
    q = charge_voltage(overdrive - v_nodes, **changes)
    return np.sum(weights * q) * (v_drain - v_source) / 2


def percent(value):
    return 100 * (value / main - 1)


trap_density = 1e16
trap_ratio = e * trap_density / cap
trap_current = altered(traps=trap_ratio)
heavy_current = altered(step=1.25 * unit_charge)
warm_current = altered(step=1.2 * unit_charge, kt=1.2 * thermal)


def boltzmann_function(drive):
    q = thermal * lambertw(unit_charge / thermal * np.exp(drive / thermal)).real
    return q**2 / 2 + thermal * q


boltzmann = (boltzmann_function(overdrive - v_source)
             - boltzmann_function(overdrive - v_drain))
contact = 1e-3 / width
contact_current = brentq(
    lambda i: difference(v_source + i * scale * contact,
                         v_drain - i * scale * contact) - i, 0, 2 * main)
long_saturating = main / (1 + mobility * v_drain / (length * v_sat))

psi = overdrive - charge_voltage(overdrive - profile)
step_x = length / (len(profile) - 1)
bend = np.abs(np.diff(psi, 2)) / step_x**2
sheet_charge = cap * charge_voltage(overdrive - profile[1:-1])
layers = eps0 * (kappa_film * film + kappa_oxide * oxide)
bend_share = np.max(layers * bend / sheet_charge)
lateral = np.max(np.abs(np.diff(profile))) / step_x
air_share = eps0 * lateral / (cap * q_drain)

current = scale * main
buried, conductivity = 300e-9, 1.4
heating = current * v_drain / (length * width) * buried / conductivity
oxide_field = cap * q_source / (kappa_oxide * eps0)
breakdown = 7e8
barrier, oxide_mass = 2.5, 0.3
assert oxide_field * oxide < barrier
wkb = 2 * quad(lambda z: np.sqrt(2 * oxide_mass * const.m_e * e
                                 * (barrier - oxide_field * z)) / hbar,
               0, oxide)[0]

micro = 1e2
print(f"Temperature {temperature:.0f} K; thermal voltage {1e3*thermal:.3f} mV")
print(f"In2O3 film {film*1e9:.1f} nm; mass {mass_ratio:.2f} m_e; kappa {kappa_film:.1f}")
print(f"Al2O3 gate dielectric {oxide*1e9:.1f} nm; kappa {kappa_oxide:.1f}")
print(f"Length {length*1e6:.1f} um; width {width*1e6:.1f} um")
print(f"Mobility {mobility*1e4:.1f} cm2/Vs")
print(f"V_G-V_T {overdrive:.2f} V; V_S {v_source:.2f} V; V_D {v_drain:.2f} V")
print(f"Film depth factor: formula {depth_factor:.5f}; solved {found_factor:.5f}")
print(f"Oxide capacitance {cap_oxide*micro:.4f} uF/cm2")
print(f"Gate capacitance C {cap*micro:.4f} uF/cm2")
print(f"Subband density N {states*1e-4:.4e} cm^-2")
print(f"Charge unit qN {e*states*micro:.4f} uC/cm2; qN/C {unit_charge:.4f} V")
for v in (0.0, 0.5, 1.0, 3.0):
    q = float(charge_voltage(overdrive - v))
    f = current_function(overdrive - v)
    print(f"V={v:.1f} V: Q={q*cap*micro:.5e} uC/cm2; u={q/unit_charge:.4e};"
          f" F={f*cap*micro:.6e} uC V/cm2")
print(f"Source electron density {q_source*cap/e*1e-4:.4e} cm^-2")
print(f"F(V_S)-F(V_D) {main*cap*micro:.6f} uC V/cm2")
print(f"Prefactor mu W/L {mobility*width/length*1e4:.3f} cm2/Vs")
print(f"Current from F {current*1e6:.4f} uA")
print(f"Current from continuity solver {solved*scale*1e6:.4f} uA")
print(f"Current at V_D=3 V {difference(0, 3)*scale*1e6:.4f} uA")
print(f"Square-law current {square_law*scale*1e6:.4f} uA")
print(f"Output conductance at V_D {q_drain*scale*1e6:.4f} uS")
print(f"V at mid-channel {profile[len(profile)//2]:.4f} V")
for name, q in (("source", q_source), ("drain", q_drain)):
    share = einstein_ratio(q) / (q + einstein_ratio(q))
    print(f"Diffusion share of current at {name} {100*share:.2f} %")
print("Additivity defect, split at 0.5 V, relative to whole current:")
print(f"  constant mobility {100*defect_const:.1e} %")
print(f"  density-dependent mobility {100*defect_density:.1e} %")
print(f"  mobility rising 50 % along channel {100*defect_graded:.1e} %")
print(f"  threshold rising {threshold_rise:.1f} V along channel {100*defect_threshold:.3f} %")
print(f"  velocity saturation, L={short_length*1e6:.1f} um {100*defect_saturating:.3f} %")
print("Change of the example current:")
print(f"  mobility ~ density^{exponent:.1f} (trial), fixed at source {percent(current_density):.2f} %")
print(f"  traps {trap_density*1e-4:.0e} /eV/cm2 (trial) {percent(trap_current):.2f} %")
print(f"  contacts {contact*width*1e3:.1f} kOhm um each (trial) {percent(contact_current):.2f} %")
print(f"  velocity limit {v_sat*100:.0e} cm/s {percent(long_saturating):.3f} %")
print(f"  film polarization and upper subbands {percent(film_current):.3f} %")
print(f"  mass 25 % larger {percent(heavy_current):.3f} %")
print(f"  {1.2*temperature:.0f} K statistics, V_T and mobility fixed {percent(warm_current):.3f} %")
print(f"  nondegenerate statistics instead {percent(boltzmann):.3f} %")
print(f"Subband spacing {spacing:.4f} eV; second-subband share {100*second_share:.2e} %")
print(f"Lateral field maximum {lateral*1e-5:.3f} kV/cm")
print(f"Charge error from lateral bending {100*bend_share:.2e} %")
print(f"Charge error from air-side field, order of size {100*air_share:.2e} %")
print(f"Heating through {buried*1e9:.0f} nm SiO2, {conductivity:.1f} W/mK: {heating:.4f} K")
print(f"Oxide field {oxide_field*1e-8:.3f} MV/cm; rough breakdown {breakdown*1e-8:.1f} MV/cm")
print(f"Tunnel barrier {barrier:.1f} eV, mass {oxide_mass:.1f} m_e; log10 transmission {-wkb/np.log(10):.1f}")
print("no test failed")
```

It prints:

```
Temperature 300 K; thermal voltage 25.852 mV
In2O3 film 3.0 nm; mass 0.20 m_e; kappa 9.0
Al2O3 gate dielectric 10.0 nm; kappa 8.0
Length 10.0 um; width 10.0 um
Mobility 30.0 cm2/Vs
V_G-V_T 2.00 V; V_S 0.00 V; V_D 1.00 V
Film depth factor: formula 0.39666; solved 0.39663
Oxide capacitance 0.7083 uF/cm2
Gate capacitance C 0.6406 uF/cm2
Subband density N 2.1598e+12 cm^-2
Charge unit qN 0.3460 uC/cm2; qN/C 0.5402 V
V=0.0 V: Q=1.22311e+00 uC/cm2; u=3.5346e+00; F=1.237097e+00 uC V/cm2
V=0.5 V: Q=9.18137e-01 uC/cm2; u=2.6532e+00; F=7.018104e-01 uC V/cm2
V=1.0 V: Q=6.14257e-01 uC/cm2; u=1.7751e+00; F=3.187839e-01 uC V/cm2
V=3.0 V: Q=5.49378e-18 uC/cm2; u=1.5876e-17; F=1.420251e-19 uC V/cm2
Source electron density 7.6341e+12 cm^-2
F(V_S)-F(V_D) 0.918313 uC V/cm2
Prefactor mu W/L 30.000 cm2/Vs
Current from F 27.5494 uA
Current from continuity solver 27.5494 uA
Current at V_D=3 V 37.1129 uA
Square-law current 27.5095 uA
Output conductance at V_D 18.4277 uS
V at mid-channel 0.4192 V
Diffusion share of current at source 4.70 %
Diffusion share of current at drain 5.45 %
Additivity defect, split at 0.5 V, relative to whole current:
  constant mobility 3.8e-08 %
  density-dependent mobility 1.2e-06 %
  mobility rising 50 % along channel 3.0e-08 %
  threshold rising 0.5 V along channel 1.305 %
  velocity saturation, L=0.2 um 6.977 %
Change of the example current:
  mobility ~ density^0.3 (trial), fixed at source -7.58 %
  traps 1e+12 /eV/cm2 (trial) -1.09 %
  contacts 1.0 kOhm um each (trial) -0.55 %
  velocity limit 1e+07 cm/s -0.299 %
  film polarization and upper subbands 0.323 %
  mass 25 % larger 1.015 %
  360 K statistics, V_T and mobility fixed 0.121 %
  nondegenerate statistics instead 2.858 %
Subband spacing 0.6155 eV; second-subband share 4.31e-08 %
Lateral field maximum 1.494 kV/cm
Charge error from lateral bending 3.13e-04 %
Charge error from air-side field, order of size 2.15e-02 %
Heating through 300 nm SiO2, 1.4 W/mK: 0.0590 K
Oxide field 1.727 MV/cm; rough breakdown 7.0 MV/cm
Tunnel barrier 2.5 eV, mass 0.3 m_e; log10 transmission -30.8
no test failed
```
